# Hopping activation energy near complete compensation from nonlinear screening, part 2

We seek the activation energy $\varepsilon_3$ for electrons hopping between donors when acceptors have captured almost all the donor electrons. Donors of density $N_D$ and acceptors of density $N_A=KN_D$, with $K<1$, sit at independent random positions. The density of electrons left on donors is $n=(1-K)N_D$, that of fixed charges is $N_t=(1+K)N_D$, and the donor spacing is $a=N_D^{-1/3}$. The symbol $e^2$ stands for $e^2/4\pi\varepsilon_0$, $\kappa$ is the dielectric constant, and $g=e^2/\kappa$.

The potential energy $V$ of an electron, measured from the Fermi level, is zero where electrons sit and positive elsewhere. In cubic cells of side $a$, with $V$ in units of $g/a$, it obeys

$$\sum_{j}V_j-6V_i=4\pi(q_i-\nu_i),$$

where $j$ runs over the six neighbours, $q_i$ is donors minus acceptors and $\nu_i\ge0$ is the number of electrons in cell $i$. For $K\to1$ the scales of length and energy are

$$R_s=\frac{N_t^{1/3}}{n^{2/3}},\qquad \gamma=\frac{(1+K)^{2/3}}{(1-K)^{1/3}}\frac{e^2N_D^{1/3}}{\kappa},$$

and $v=V/\gamma$, with lengths in units of $R_s$, is a landscape without material parameters. For charges smeared over cells, the correction has natural size $e^2/\kappa a$, which does not grow with $\gamma$; its maximum over a box carries a slowly growing logarithmic factor. For point donors, close pairs add a contribution of order $\gamma$, which changes the numerical factor but not the power of $1-K$.

Two donors at distance $r$, with wave functions decaying as $\exp(-r/b)$, are linked by a resistance

$$R_{ij}\propto\exp\left[\frac{2r}{b}+\frac{\max(V_i,V_j)}{kT}\right].$$

On large scales the energy term selects the route. The pass level $V_p$ is the lowest level for which the region $V\le V_p$ connects opposite sides of the sample.

The current could use many slightly higher passes in parallel, or lose most of its voltage along a lengthy low route. Why should one level win?

**A.** Bound the resistance from both sides, in units where a pair has resistance $\exp[\max(V_i,V_j)/kT]$. A connected route exists with no resistor above $\exp(V_p/kT)$. If it has $M$ resistors, then

$$R\le M\exp(V_p/kT),$$

because removing all other routes cannot lower the resistance. For the other bound, collect all cells with $V<V_p$ that connect to the source. They do not reach the far side. Every link that leaves this set has resistance at least $\exp(V_p/kT)$. Replace all other links by perfect conductors, which cannot raise the resistance. If $M'$ links leave the set, then

$$R\ge\frac1{M'}\exp(V_p/kT).$$

Taking logarithms,

$$\frac{V_p}{kT}-\ln M'\le\ln R\le\frac{V_p}{kT}+\ln M .$$

For a given sample the counts do not depend on temperature, so the slope of $\ln R$ against $1/kT$ tends to $V_p$ when $kT\ll V_p$. This gives

$$\varepsilon_3=V_p=C\gamma\propto(1-K)^{-1/3}\qquad(K\to1),$$

where $C$ is the pass level of the parameter-free landscape $v$. For point donors with whole electrons, close pairs enter at the same order, so the power holds but the number $C$ can differ.

As an example at finite temperature, I solved Kirchhoff's equations for $16^3$ cells with random impurities at $1-K=0.02$. Cells higher than $1.7V_p$ were lowered to that value to keep the equations well conditioned. Between $kT=V_p/10$ and $V_p/14$ the slope was $1.06V_p$.

**Q.** You have proved a power, but $C$ could be zero if the occupied places already connected across the sample.

**A.** The general argument does not exclude that, so $C$ has to be computed. I used periodic boxes of $64^3$ cells of side $a$, with donors and acceptors thrown at random and one donor per cell on average. Poisson's equation with $V\ge0$ was solved by repeated sweeps through the cells. Each sweep moves every cell towards the value its neighbours demand and replaces a negative result by zero. The pass level was found by raising $V_p$ until the region below it connected opposite faces through cells that share a face, along at least two of the three axes. Averages over four samples, in units of $e^2/\kappa a$, are:

| $1-K$ | $\gamma$ | mean $V$ | $V_p$ |
|---|---|---|---|
| 0.09 | 3.44 | 6.03 | 1.31 |
| 0.03 | 5.06 | 10.91 | 3.06 |
| 0.01 | 7.34 | 17.69 | 5.65 |

The donor positions in each sample were held fixed, and $K$ was changed by adding acceptors.

**Q.** How are the electrons arranged in these samples?

**A.** The fraction of cells with $V=0$ is 0.109, 0.038 and 0.013 in the three rows. Dividing $1-K$, the number of electrons per cell, by this fraction gives about 0.8 electrons per occupied cell in each case. The electrons gather in a small set of low places and leave the rest of the crystal empty. The occupied set does not connect across the sample, since $V_p$ is positive in all three rows.

**Q.** But your table does not show a power of $-1/3$. From the first row to the last, $V_p$ grows more than fourfold while $\gamma$ roughly doubles.

**A.** That is correct, and it matters for any comparison with measurement. The mean of $V$ is an average over all cells and does not hang on a single pass, so use it first. Divide it by $(1+K)^{2/3}$ to remove the weak factor in $\gamma$. The exponent between successive rows is then 0.52 and 0.43 in magnitude. It falls towards $1/3$ but has not reached it.

The first half gave a reason to expect such a deviation, a correction of natural size $e^2/\kappa a$ that does not grow with $\gamma$. For charges smeared over cells, as in this table, the derivation limits its size, up to the slowly growing logarithmic factor found there. That it is a nearly constant shift is an additional assumption. Under this assumption the divided mean has the form

$$s(x)=A\,x^{-p}+B,\qquad x=1-K .$$

Successive values of $x$ differ by a factor of 3, so $B$ cancels in the differences and $A$ in their ratio:

$$\frac{s(0.01)-s(0.03)}{s(0.03)-s(0.09)}=3^p .$$

The three values are $6.03/1.91^{2/3}=3.92$, $10.91/1.97^{2/3}=6.94$ and $17.69/1.99^{2/3}=11.18$. The differences are 4.24 and 3.02, their ratio is 1.40, and $p=\ln1.40/\ln3\approx0.31$. A power of $1/3$ would give a ratio of 1.44, and a power of $1/6$ would give 1.20. Three points do not fix an exponent precisely, and the boxes differ in width when measured in $R_s$. With boxes of 14 and 30 cells per edge in the first two rows, all three are about $2.3R_s$ wide, and the same procedure gives values of $p$ from about 0.26 to 0.45 for different sets of samples, so $p$ is uncertain by about 0.1. The numbers are compatible with the derived power under the stated assumption, but they are not a sharp confirmation of it.

**Q.** And the pass level itself?

**A.** It grows by 1.75 and then by 2.59, a ratio of 1.48. The corresponding steps of $\gamma$ are 1.62 and 2.28, a ratio of 1.41. The two ratios differ by about 5 per cent, so the increments of the pass level roughly follow those of $\gamma$. A straight-line fit to the three averages gives

$$V_p\approx1.11\,\gamma-2.5\,\frac{e^2}{\kappa a},$$

so $C\approx1.1$. The standard error from the scatter among the four samples is 0.05. It does not include the error of the straight-line assumption, of the cell size, or of the box, whose edge is about $2.4R_s$ at $1-K=0.01$. The box error can be larger than the scatter: at $1-K=0.03$, a box of $32^3$ cells, also about $2.5R_s$ wide, gives $V_p$ of about 3.5 to 3.7, depending on the samples, instead of 3.06. The same relative error in the last row would lower $C$ to about 0.85 to 0.92, and boxes about $2.3R_s$ wide in all three rows give $C\approx1.0$. The shift of $-2.5$ belongs to this cell model, which also lets the route pass through cells without a donor. Excluding those cells can raise $V_p$ but cannot lower it. The cell size matters more: halving the side of the cells, with the impurities kept in place, raises $V_p$ by about 2 at $1-K=0.09$, which is more than its value in the table. A second halving raises it by about 4 more, so the shift does not settle as the cells shrink. Real donors also hold whole electrons, and an electron does not interact with itself. In one sample of $14^3$ point donors with whole electrons, at $1-K=0.09$ and 0.03, the pass level lies roughly 0.7 to 1.3 above that of cells of side $a$ when hops up to $1.25a$ to $1.5a$ are allowed. One small sample does not settle the size or even the sign of this difference in general. A cell of side $a$ cannot resolve the close donor pairs, whose energy grows like $\gamma$, so $C\approx1.1$ belongs to the cell model and not to point donors.

**Q.** How close to complete compensation must one come before the leading law is good to ten per cent?

**A.** According to the fit, the shift is a tenth of the leading term when $2.52=0.1\times1.11\gamma$, which gives $\gamma\approx23$ in cell units. In these units $\gamma^3=(1+K)^2/(1-K)$, and with $1+K\approx2$,

$$1-K\approx\frac4{23^3}\approx3\times10^{-4}.$$

This extrapolates far outside the table and belongs to cells of side $a$. Halving the cells changes the shift by about 2, nearly its whole size, so the number cannot be carried over to real donors. What the table does show is that the pass level of this cell model is not yet proportional to $\gamma$ at $1-K=0.01$.

**Q.** Give me energies for a material.

**A.** Take lightly doped n-type GaAs, whose nearly isotropic conduction band suits a single decay length $b$. Rough typical parameters are a mass of 0.067 electron masses and $\kappa=12.9$. I choose $N_D=2\times10^{15}$ cm$^{-3}$, $K=0.97$ and a temperature of 3 K. The electron density is $n=0.03N_D=6\times10^{13}$ cm$^{-3}$.

The effective Bohr radius, which serves as $b$, is 10.19 nm, and the effective Rydberg is 5.48 meV. The donor spacing is $a=N_D^{-1/3}=79.4$ nm. Since $e^2/\kappa$ is twice the effective Rydberg times $b$,

$$\frac{e^2}{\kappa a}=\frac{2\times5.48\times10.19}{79.4}=1.41\ \text{meV}.$$

The screening length and the energy scale are

$$R_s=79.4\times\frac{1.97^{1/3}}{0.03^{2/3}}\approx1030\ \text{nm},$$

$$\gamma=1.406\times\frac{1.97^{2/3}}{0.03^{1/3}}=1.406\times5.06=7.1\ \text{meV}.$$

The leading law gives $\varepsilon_3=1.11\times7.11\approx7.9$ meV, or 1.4 effective Rydbergs. The statistical error of $C$ contributes 0.4 meV, and the finite box could account for a further reduction of 1 to 2 meV. The value of $C$ is that of the cell model, which leaves out close donor pairs.

**Q.** By your own table that is not the answer at $K=0.97$.

**A.** No. The cell model at this compensation has $V_p=3.06\times1.406\approx4.3$ meV. The leading law is larger by a factor of 1.8. I would take 4 to 8 meV as a rough range for the pass level here, because the shift of the cell model is itself uncertain.

**Q.** At 3 K, do electrons really prefer hops between neighbours?

**A.** Compare exponents. A hop over one mean spacing costs $2a/b=2\times79.4/10.19=15.6$. Conduction in the band avoids this cost but needs about one additional effective Rydberg, if the band edge follows the same landscape. The two costs are equal at

$$T=\frac{5.48\ \text{meV}}{15.6\,k}\approx4.1\ \text{K}.$$

At the cold end, a hop longer by one spacing adds about 15.6 to the exponent. Its benefit is the avoidance of an energy mismatch between neighbours. If the mismatch were just $e^2/\kappa a$, this would become worthwhile below about $1.41\ \text{meV}/(15.6\,k)\approx1$ K. In the cell model at this compensation the typical mismatch is nearer $3\,e^2/\kappa a$, which raises the limit to about 3 K. Both limits ignore prefactors and the spread of donor distances. The chosen temperature is therefore at the edge of the range, and a clean regime of hops between nearest neighbours cannot be expected.

At 3 K, $kT=0.259$ meV. The resistance exponent is $15.6+7.90/0.259\approx46$ with the leading law, and $15.6+4.31/0.259\approx32$ with the cell model. These sums fix every hop at one mean spacing. Real donors lie at random distances, and the current can accept a longer hop to avoid a high donor. With donors placed at random inside the cells of several $32^3$ samples at this compensation, the best routes have exponents of about 24 to 29 at 3 K. Their slope against $1/kT$ is at most about 3 meV, below $V_p$ in each sample. These figures rest on the cell energies. In one sample of $14^3$ point donors with whole electrons, the best route has an exponent of about 42 and a slope of about 4 meV. The exponent at 3 K is therefore uncertain by more than ten, and a slope measured there need not equal the pass level. All these exponents imply a very large resistance, so leakage through the substrate, surfaces or contacts could hide this current.

**Q.** Which electric field spoils the ohmic result?

**A.** Activation over a pass changes appreciably when the field alters the energy by $kT$ over a distance $R_s$:

$$F\approx\frac{kT}{eR_s}=\frac{0.259\ \text{mV}}{1.03\times10^{-4}\ \text{cm}}\approx2.5\ \text{V/cm}.$$

This is an upper estimate. At low temperature most of the voltage falls on a few critical passes, which can lie several $R_s$ apart, so one pass can take more than $FR_s$. A measurement should stay well below this field and check that the current is proportional to the voltage.

**Q.** How does this compare with actual GaAs layers?

**A.** The mass, the dielectric constant and the donor density are ordinary for lightly doped material. A compensation of 0.97 means that the acceptor density lies only 3 per cent below the donor density. It must also be known well. If $N_A$ is 1 per cent higher at fixed $N_D$, then $1-K$ falls from 0.0300 to 0.0203, and the factor $(1-K)^{-1/3}$ rises by 14 per cent. The layer must be much thicker than $R_s\approx1\ \mu$m, a condition that thin epitaxial layers violate; the three-dimensional formula then does not apply.

The assumption of random positions can also fail. Suppose the impurities were mobile and charged during growth, with no other carriers to screen them, and were frozen in at a rough 900 K. In a weak potential $\Phi$, charges of either sign shift their densities in proportion to $e\Phi/kT_g$, where $T_g$ is the freezing temperature. Poisson's equation then gives decay over the Debye length

$$r_D=\left(\frac{\kappa kT_g}{4\pi e^2N_t}\right)^{1/2}\approx118\ \text{nm}.$$

Charge fluctuations larger than $r_D$ would be suppressed before any electron on a donor responded. The unscreened potential would then have a typical size of order $g(N_tr_D)^{1/2}$, which does not contain $n$. Energies measured from the Fermi level would still grow as $K\to1$, because fewer electrons fill only the rarer and deeper wells, but they would grow more slowly than for random positions. In one sample of $32^3$ cells with such correlations at $1-K=0.03$, the mean of $V$ is about 0.7 of its value for random positions, and the pass level is nearly unchanged. Impurities that do not move after incorporation, or that are screened by thermal carriers during growth, stay closer to the random case. The second exception applies to this example: at 900 K the intrinsic carrier density of GaAs is roughly $10^{16}$ cm$^{-3}$, above $N_t\approx4\times10^{15}$ cm$^{-3}$. The long-wave fluctuations then keep about 0.9 of their random amplitude. The stronger suppression described above needs thermal carriers far fewer than the impurities.

**Q.** Does the energy really diverge at $K=1$?

**A.** The formula diverges, but its conditions fail first. In a finite sample $R_s$ reaches the sample size, and the fluctuation is then limited by that size. In a very large sample the hills would eventually become comparable with the band gap, and acceptors on them would give up their electrons. These new charges would screen the hills even with no electrons left on donors. At the other end, when $1-K$ is not small, $R_s$ approaches the donor spacing, and the picture of many impurities within one screening length is lost.
